# Why UHF-CCSD(T) Errs Most While Bond Spins Recouple: a program that tests the result

```python
"""
Result under test: the error of UHF-based CCSD(T) against FCI, for BH and
hydrogen fluoride (6-31G, lowest MO frozen), is largest at intermediate R,
where the UHF determinant is spin-contaminated and the singlet-triplet gap is
still open; the cause is the perturbative treatment of the connected triples
that accompany the recoupling of the bond spins.

Symbols: R bond length; S2 = <S^2> of UHF; w = odd-spin (triplet) weight of
the UHF determinant; gap = E(3Sigma+) - E(1Sigma+) from FCI; T3 = connected
triples; flipped determinant = UHF determinant with alpha and beta orbitals
exchanged; D = sum of orbital-energy differences of an excited determinant.
Hartree atomic units.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.sparse import csr_matrix
from pyscf import gto, scf, ao2mo, fci, cc, symm, lib

lib.num_threads(1)
NORB = 10


def extrapolate(trials, errors):
    """Direct inversion in the iterative subspace."""
    m = len(trials)
    e = np.array(errors)
    gram = e @ e.T
    b = -np.ones((m + 1, m + 1))
    b[m, m] = 0.0
    b[:m, :m] = gram / max(np.trace(gram), 1e-300)
    rhs = np.zeros(m + 1)
    rhs[m] = -1.0
    c = np.linalg.lstsq(b, rhs, rcond=1e-14)[0][:m]
    return c @ np.array(trials)


def active_hamiltonian(atom, r, irrep_nelec):
    """Frozen-core Hamiltonian in the basis of RHF orbitals."""
    mol = gto.M(atom=f"{atom} 0 0 0; H 0 0 {r}", basis="6-31g", unit="Bohr",
                symmetry="C2v", verbose=0)
    mf = scf.RHF(mol)
    mf.irrep_nelec = irrep_nelec
    mf.conv_tol = 1e-11
    mf.max_cycle = 100
    mf.kernel()
    mo = np.asarray(mf.mo_coeff)
    sym = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, mo))
    core, act = mo[:, :1], mo[:, 1:]
    dm = 2.0 * core @ core.T
    vj, vk = scf.hf.get_jk(mol, dm)
    v = vj - 0.5 * vk
    h_ao = scf.hf.get_hcore(mol)
    ecore = mol.energy_nuc() + np.sum(dm * (h_ao + 0.5 * v))
    h = act.T @ (h_ao + v) @ act
    g = ao2mo.restore(1, ao2mo.kernel(mol, act), NORB)
    return mol, h, g, ecore, sym[1:], np.asarray(mf.mo_occ)[1:], mf.e_tot


def uhf(h, g, sym, occ):
    """Lowest axially symmetric UHF solution from several broken starts."""
    n = NORB
    jmat = g.reshape(n * n, n * n)
    kmat = g.transpose(0, 3, 1, 2).reshape(n * n, n * n)
    irreps = [np.where(sym == s)[0] for s in np.unique(sym)]
    nocc = [int(round(occ[ix].sum() / 2)) for ix in irreps]
    same = sym[:, None] == sym[None, :]

    def fock(d):
        j = (jmat @ (d[0] + d[1]).ravel()).reshape(n, n)
        return np.array([(h + j - (kmat @ ds.ravel()).reshape(n, n)) * same
                         for ds in d])

    def orbitals(f):
        co, eo, cv, ev = [], [], [], []
        for ix, k in zip(irreps, nocc):
            e, u = np.linalg.eigh(f[np.ix_(ix, ix)])
            full = np.zeros((n, len(ix)))
            full[ix] = u
            co.append(full[:, :k])
            eo.append(e[:k])
            cv.append(full[:, k:])
            ev.append(e[k:])
        co, eo, cv, ev = (np.hstack(x) for x in (co, eo, cv, ev))
        a, b = np.argsort(eo), np.argsort(ev)
        return np.hstack([co[:, a], cv[:, b]]), np.hstack([eo[a], ev[b]])

    ntot = sum(nocc)

    def density(f):
        out = []
        for fs in f:
            c = orbitals(fs)[0][:, :ntot]
            out.append(c @ c.T)
        return np.array(out)

    sigma = np.where((sym == 0) & (occ > 1))[0][-1]
    sigma_star = np.where((sym == 0) & (occ < 1))[0][0]
    best = None
    for angles in ((45, -45), (0, 90), (20, -20)):
        d = []
        for ang in np.radians(angles):
            ds = np.diag((occ > 1).astype(float))
            ds[sigma, sigma] = 0.0
            x = np.zeros(n)
            x[sigma], x[sigma_star] = np.cos(ang), np.sin(ang)
            d.append(ds + np.outer(x, x))
        d = np.array(d)
        for _ in range(60):
            d = density(fock(d) + 0.3 * (np.eye(n) - d))
        trials, errors = [], []
        for _ in range(300):
            f = fock(d)
            err = f @ d - d @ f
            if np.abs(err).max() < 1e-9:
                break
            trials = (trials + [f.ravel()])[-8:]
            errors = (errors + [err.ravel()])[-8:]
            d = density(extrapolate(trials, errors).reshape(2, n, n))
        f = fock(d)
        gradient = np.abs(f @ d - d @ f).max()
        energy = 0.5 * np.sum(d * (f + h))
        if gradient < 1e-6 and (best is None or energy < best[0] - 1e-9):
            best = (energy, f)
    assert best is not None, "UHF did not converge"
    (ca, ea), (cb, eb) = orbitals(best[1][0]), orbitals(best[1][1])
    return best[0], ca, cb, ea, eb, ntot


def fci_energy(mol, h, g, sym, nelec, spin):
    module = fci.direct_spin0_symm if spin == 0 else fci.direct_spin1_symm
    solver = module.FCI(mol)
    solver.verbose = 0
    solver.orbsym = sym
    solver.wfnsym = 0
    solver.spin = spin
    solver.conv_tol = 1e-10
    solver.max_cycle = 200
    pair = ((nelec + spin) // 2, (nelec - spin) // 2)
    return float(solver.kernel(h, g, NORB, pair)[0])


def library_ccsd_t(h, g, e_uhf, ca, cb, ea, eb, nocc):
    """UCCSD and UCCSD(T) energies from the pyscf implementation."""
    mol = gto.M(verbose=0)
    mol.nelectron = 2 * nocc
    mol.incore_anyway = True
    mf = scf.UHF(mol)
    mf.get_hcore = lambda *a, **k: h
    mf.get_ovlp = lambda *a, **k: np.eye(NORB)
    mf.energy_nuc = lambda *a, **k: 0.0
    mf._eri = ao2mo.restore(8, g, NORB)
    mf.mo_coeff = np.array([ca, cb])
    mf.mo_energy = np.array([ea, eb])
    mf.mo_occ = np.array([[1.0] * nocc + [0.0] * (NORB - nocc)] * 2)
    mf.e_tot = e_uhf
    mf.converged = True
    solver = cc.UCCSD(mf)
    solver.max_cycle = 200
    solver.diis_space = 8
    solver.conv_tol = 1e-8
    eris = solver.ao2mo()
    solver.kernel(eris=eris)
    assert solver.converged
    e_sd = e_uhf + solver.e_corr
    return e_sd, e_sd + solver.ccsd_t(eris=eris)


# ---- determinant algebra for two alpha and two beta electrons ----
STRINGS = sorted(combinations(range(NORB), 2),
                 key=lambda s: sum(2 ** p for p in s))
NSTR = len(STRINGS)
WHERE = {s: k for k, s in enumerate(STRINGS)}
REPL = np.zeros((NORB, NORB, NSTR, NSTR))      # a_p^dagger a_q on strings
for col, string in enumerate(STRINGS):
    for k, q in enumerate(string):
        rest = string[:k] + string[k + 1:]
        for p in range(NORB):
            if p not in rest:
                pos = sum(x < p for x in rest)
                new = rest[:pos] + (p,) + rest[pos:]
                REPL[p, q, WHERE[new], col] = (-1) ** (k + pos)

entries, string_rank = [], []
for row, string in enumerate(STRINGS):
    holes = [i for i in (0, 1) if i not in string]
    parts = [a for a in string if a > 1]
    op = np.eye(NSTR)
    for a, i in zip(parts, holes):
        op = REPL[a, i] @ op
    op = op * op[row, 0]
    string_rank.append(len(holes))
    for out, inp in zip(*np.nonzero(op)):
        entries.append((out, row, inp, op[out, inp]))
ent = np.array(entries)
OUT, LEFT, RIGHT = (
    (ent[:, k].astype(int)[:, None] * NSTR + ent[:, k].astype(int)).ravel()
    for k in range(3))
SIGN = np.outer(ent[:, 3], ent[:, 3]).ravel()
RANK = np.add.outer(string_rank, string_rank).ravel()
REF = (np.arange(NSTR ** 2) == 0).astype(float)


def product(x, y):
    """Product of two excitation operators given by their coefficients."""
    return np.bincount(OUT, weights=SIGN * x[LEFT] * y[RIGHT],
                       minlength=NSTR ** 2)


def exponential(t):
    total, power = REF + t, t
    for k in (2, 3, 4):
        power = product(power, t) / k
        total = total + power
    return total


def logarithm(v):
    x = v - REF
    x2 = product(x, x)
    x3 = product(x2, x)
    return x - x2 / 2 + x3 / 3 - product(x3, x) / 4


def determinant_hamiltonian(h, g, ca, cb):
    def integrals(a, b):
        return np.einsum("pqrs,pi,qj,rk,sl->ijkl", g, a, a, b, b,
                         optimize=True)

    def one_spin(c):
        gs = integrals(c, c)
        hs = c.T @ h @ c - 0.5 * np.einsum("prrq->pq", gs)
        x = np.tensordot(gs, REPL, axes=([2, 3], [0, 1]))
        return (np.tensordot(hs, REPL, axes=([0, 1], [0, 1]))
                + 0.5 * np.matmul(REPL, x).sum(axis=(0, 1)))

    flat = REPL.reshape(NORB ** 2, NSTR ** 2)
    mixed = flat.T @ (integrals(ca, cb).reshape(NORB ** 2, -1) @ flat)
    ham = mixed.reshape([NSTR] * 4).transpose(0, 2, 1, 3)
    ham = ham.reshape(NSTR ** 2, NSTR ** 2).copy()
    ham += np.kron(one_spin(ca), np.eye(NSTR))
    ham += np.kron(np.eye(NSTR), one_spin(cb))
    ham[np.abs(ham) < 1e-13] = 0.0
    return csr_matrix(ham)


def solve_cc(ham, denom, allowed, start):
    """Solve <K|exp(-T) H exp(T)|0> = 0 for the allowed determinants K."""
    t = np.where(allowed, start, 0.0)
    trials, errors = [], []
    for _ in range(300):
        r = product(exponential(-t), ham @ exponential(t))
        energy = r[0]
        r = np.where(allowed, r, 0.0)
        if np.linalg.norm(r) < 1e-7:
            break
        step = r / denom
        trials = (trials + [t - step])[-8:]
        errors = (errors + [step])[-8:]
        t = extrapolate(trials, errors)
    # near-degenerate spin states make the last digits of T slow to settle
    assert np.linalg.norm(r) < 1e-5, "coupled cluster not converged"
    return energy, t


def minors(c):
    """2x2 minors of the two columns of c, one for each string."""
    return np.array([np.linalg.det(c[list(s), :]) for s in STRINGS])


def study(atom, distances, irrep_nelec, nelec, r_test=None):
    rows = []
    for r in distances:
        mol, h, g, ecore, sym, occ, e_rhf = active_hamiltonian(
            atom, r, irrep_nelec)
        e_uhf, ca, cb, ea, eb, nocc = uhf(h, g, sym, occ)
        if r == distances[0]:
            assert abs(e_uhf + ecore - e_rhf) < 1e-6
        overlap = ca.T @ cb
        s_oo = overlap[:nocc, :nocc]
        e_s = fci_energy(mol, h, g, sym, nelec, 0)
        e_t = fci_energy(mol, h, g, sym, nelec, 2)
        row = dict(R=r, S2=nocc - np.sum(s_oo ** 2),
                   w=0.5 * (1 - np.linalg.det(s_oo) ** 2),
                   gap=e_t - e_s, fci=e_s + ecore, uhf=e_uhf - e_s)
        if atom != "B":
            sd, sdt = library_ccsd_t(h, g, e_uhf, ca, cb, ea, eb, nocc)
            row.update(sd=sd - e_s, pt=sdt - e_s)
            rows.append(row)
            continue
        ham = determinant_hamiltonian(h, g, ca, cb)
        sa = np.array([ea[list(s)].sum() for s in STRINGS])
        sb = np.array([eb[list(s)].sum() for s in STRINGS])
        gaps = np.add.outer(sa - sa[0], sb - sb[0]).ravel()
        denom = np.where(RANK > 0, gaps, 1.0)
        flipped = np.outer(minors(overlap[:, :2]),
                           minors(overlap.T[:, :2])).ravel()
        assert abs(flipped @ (ham @ flipped) - e_uhf) < 1e-7
        e_even = (e_uhf + (ham @ flipped)[0]) / (1 + flipped[0])
        recoupled = logarithm((REF + flipped) / (1 + flipped[0]))
        e_sd, t_sd = solve_cc(ham, denom, (RANK > 0) & (RANK < 3), recoupled)
        e_sdt, t_sdt = solve_cc(ham, denom, (RANK > 0) & (RANK < 4),
                                recoupled)
        triple = RANK == 3
        t3 = np.where(triple, -(ham @ np.where(RANK == 2, t_sd, 0.0)) / denom,
                      0.0)
        e_pt = e_sd + t3 @ (ham @ t_sd)
        row.update(sd=e_sd - e_s, pt=e_pt - e_s, full=e_sdt - e_s,
                   cost=e_uhf - e_even, fock=np.sum(flipped ** 2 * gaps),
                   t3pt=np.linalg.norm(t3),
                   t3full=np.linalg.norm(t_sdt[triple]),
                   t3flip=np.linalg.norm(recoupled[triple]))
        if r == r_test:
            # independent implementation of UCCSD and UCCSD(T)
            ref_sd, ref_pt = library_ccsd_t(h, g, e_uhf, ca, cb, ea, eb, nocc)
            row["check"] = max(abs(ref_sd - e_sd), abs(ref_pt - e_pt))
            assert row["check"] < 5e-6
            # all ranks together must give full CI
            e_all = solve_cc(ham, denom, RANK > 0, t_sdt)[0]
            row["all"] = abs(e_all - e_s)
            assert row["all"] < 5e-6
            # odd part under exchange of spins is a pure triplet of weight w
            vec = np.outer(minors(ca[:, :2]), minors(cb[:, :2]))
            odd = 0.5 * (vec - vec.T)
            weight = np.sum(odd ** 2)
            assert row["w"] > 0.01 and abs(weight - row["w"]) < 1e-9
            s2_odd = fci.spin_op.spin_square0(odd / np.sqrt(weight), NORB,
                                              (2, 2))[0]
            row["s2odd"] = s2_odd
            assert abs(s2_odd - 2.0) < 1e-7
            # lowest alpha orbital and its beta partner (both mix lone pair
            # and bond) stay occupied: CCSD is exact for the two electrons left
            lone_b = int(np.argmax(np.abs(s_oo[0])))
            keep = np.outer([0 in s for s in STRINGS],
                            [lone_b in s for s in STRINGS]).ravel()
            e_pair = solve_cc(ham, denom, keep & (RANK > 0), recoupled)[0]
            idx = np.where(keep)[0]
            roots = np.linalg.eigvalsh(ham[idx][:, idx].toarray())
            row["pair"] = np.abs(roots - e_pair).min()
            assert row["pair"] < 1e-6
        rows.append(row)
    return rows


R_TEST = 5.0
bh = study("B", [2.4, 3.2, 3.8, 4.2, 4.6, 5.0, 5.5, 6.0, 7.0, 9.0],
           {"A1": 6}, 4, R_TEST)
hf = study("F", [1.8, 2.4, 2.7, 3.0, 3.3, 3.7, 4.3, 5.0, 6.5],
           {"A1": 6, "B1": 2, "B2": 2}, 8)

print("6-31G, lowest MO frozen; R in bohr; err = E - E(FCI) in mEh")
print("BH: R, <S2>, w, gap/mEh, w*gap/mEh, err CCSD, CCSD(T), CCSDT")
for x in bh:
    print(f"{x['R']:4.1f} {x['S2']:6.3f} {x['w']:6.3f} {1e3*x['gap']:8.2f} "
          f"{1e3*x['w']*x['gap']:7.2f} {1e3*x['sd']:7.3f} "
          f"{1e3*x['pt']:7.3f} {1e3*x['full']:7.3f}")
print("BH: R, E(FCI)/Eh, UHF minus even-spin part/mEh, Fock cost of flip/Eh,")
print("    norm of T3: perturbative, CCSDT, recoupled UHF")
for x in bh:
    print(f"{x['R']:4.1f} {x['fci']:11.6f} {1e3*x['cost']:7.2f} "
          f"{x['fock']:6.3f} {x['t3pt']:8.4f} {x['t3full']:8.4f} "
          f"{x['t3flip']:8.4f}")
print("HF molecule: R, E(FCI)/Eh, <S2>, w, gap/mEh, w*gap/mEh,")
print("    err CCSD, CCSD(T)")
for x in hf:
    print(f"{x['R']:4.1f} {x['fci']:12.6f} {x['S2']:6.3f} {x['w']:6.3f} "
          f"{1e3*x['gap']:8.2f} {1e3*x['w']*x['gap']:7.2f} "
          f"{1e3*x['sd']:7.3f} {1e3*x['pt']:7.3f}")
kj = constants.value("Hartree energy") * constants.N_A / 1e3
for name, rows in (("BH", bh), ("HF molecule", hf)):
    top = max(rows, key=lambda x: abs(x["pt"]))
    mid = max(rows, key=lambda x: x["w"] * x["gap"])
    print(f"{name}: largest CCSD(T) error {1e3*top['pt']:.3f} mEh = "
          f"{kj*top['pt']:.2f} kJ/mol at R = {top['R']} bohr")
    print(f"{name}: largest w*gap at R = {mid['R']} bohr")
test = next(x for x in bh if x["R"] == R_TEST)
print(f"BH checks at R = {R_TEST} bohr, deviations in Eh:")
print(f"  CCSD(T) vs library {test['check']:.1e}, all ranks vs FCI "
      f"{test['all']:.1e}")
print(f"  two electrons free, CCSD vs exact {test['pair']:.1e}")
print(f"  <S2> of the odd-spin part of UHF: {test['s2odd']:.6f}")

for rows in (bh, hf):
    errors = np.abs([x["pt"] for x in rows])
    price = np.array([x["w"] * x["gap"] for x in rows])
    for curve in (errors, price):
        assert 0 < np.argmax(curve) < len(rows) - 1
    assert rows[int(np.argmax(errors))]["S2"] > 0.01
    assert rows[-1]["gap"] < 0.1 * rows[int(np.argmax(errors))]["gap"]
peak = max(bh, key=lambda x: abs(x["pt"]))
assert abs(peak["full"]) < abs(peak["pt"])
assert peak["t3full"] / peak["t3pt"] > bh[0]["t3full"] / bh[0]["t3pt"]
assert bh[-1]["fock"] > 0.5
print("all tests passed")
```

It prints:

```
6-31G, lowest MO frozen; R in bohr; err = E - E(FCI) in mEh
BH: R, <S2>, w, gap/mEh, w*gap/mEh, err CCSD, CCSD(T), CCSDT
 2.4 -0.000 -0.000   288.44   -0.00   1.010   0.300   0.056
 3.2  0.000  0.000   166.38    0.00   1.147   0.308   0.051
 3.8  0.436  0.218   101.21   22.06   1.648   0.536   0.008
 4.2  0.669  0.335    69.89   23.38   2.096   0.662  -0.041
 4.6  0.806  0.403    46.62   18.79   2.500   0.755  -0.069
 5.0  0.887  0.443    30.00   13.30   2.781   0.882  -0.063
 5.5  0.943  0.472    16.48    7.77   2.868   1.159  -0.025
 6.0  0.972  0.486     8.63    4.19   2.594   1.432   0.018
 7.0  0.994  0.497     2.10    1.04   1.397   0.972   0.065
 9.0  1.000  0.500     0.07    0.04   0.539   0.205   0.029
BH: R, E(FCI)/Eh, UHF minus even-spin part/mEh, Fock cost of flip/Eh,
    norm of T3: perturbative, CCSDT, recoupled UHF
 2.4  -25.171973    0.00  0.000   0.0164   0.0240   0.0000
 3.2  -25.145489   -0.00  0.000   0.0187   0.0266   0.0000
 3.8  -25.118712   20.69  0.471   0.0221   0.0372   0.0015
 4.2  -25.103031   22.53  0.726   0.0245   0.0464   0.0062
 4.6  -25.090034   18.05  0.877   0.0264   0.0543   0.0118
 5.0  -25.080005   12.53  0.968   0.0272   0.0603   0.0165
 5.5  -25.071381    7.09  1.031   0.0256   0.0653   0.0208
 6.0  -25.066187    3.73  1.063   0.0210   0.0681   0.0241
 7.0  -25.061712    0.89  1.088   0.0126   0.0673   0.0279
 9.0  -25.060166    0.03  1.095   0.0112   0.0229   0.0295
HF molecule: R, E(FCI)/Eh, <S2>, w, gap/mEh, w*gap/mEh,
    err CCSD, CCSD(T)
 1.8  -100.115797 -0.000 -0.000   467.83   -0.00   1.109   0.438
 2.4  -100.069110  0.000  0.000   242.85    0.00   2.133   0.658
 2.7  -100.037976  0.449  0.225   166.23   37.34   2.915   1.348
 3.0  -100.010788  0.696  0.348   110.55   38.45   4.086   1.465
 3.3   -99.989192  0.829  0.414    71.29   29.53   5.433   1.320
 3.7   -99.969232  0.920  0.459    37.92   17.42   6.614   2.046
 4.3   -99.953823  0.974  0.487    13.60    6.62   5.217   3.447
 5.0   -99.947442  0.994  0.496     3.81    1.89   2.315   1.742
 6.5   -99.944971  1.001  0.500     0.19    0.10   0.677   0.226
BH: largest CCSD(T) error 1.432 mEh = 3.76 kJ/mol at R = 6.0 bohr
BH: largest w*gap at R = 4.2 bohr
HF molecule: largest CCSD(T) error 3.447 mEh = 9.05 kJ/mol at R = 4.3 bohr
HF molecule: largest w*gap at R = 3.0 bohr
BH checks at R = 5.0 bohr, deviations in Eh:
  CCSD(T) vs library 3.5e-08, all ranks vs FCI 2.9e-08
  two electrons free, CCSD vs exact 1.7e-10
  <S2> of the odd-spin part of UHF: 2.000000
all tests passed
```
